# Interdiffusion eigenvalues of an ideal ternary with one very fast species

## Problem

Three species share the sites of one crystal lattice. Their mole fractions \(x_1,x_2,x_3\) are positive and add to one, the total number of atoms per volume \(c\) is constant, and the partial molar volumes are equal. The tracer diffusivities are \(D_1,D_2,D_3\). Darken's assumptions hold: the solution is ideal, sources and sinks keep the vacancies at equilibrium everywhere, and a gradient of one species does not directly drive another relative to the lattice.

Small composition differences then relax according to a \(2\times2\) interdiffusion matrix with two eigenvalues. Let \(D_1\to\infty\) while \(D_2\), \(D_3\) and the composition stay fixed.

1. Show that one eigenvalue stays finite. Find its limit and the first correction in \(1/D_1\).
2. Find the leading growth of the other eigenvalue and the constant term that follows it.
3. Evaluate both for a copper-rich Cu–Ni–Zn solid solution near 1050 K, with 1 = Zn, 2 = Cu, 3 = Ni. Take \(x=(0.2,\,0.6,\,0.2)\) and \(D=(10,\,3,\,0.5)\,u\), where \(u=10^{-15}\ \mathrm{m^2/s}\). These diffusivities are rough values, good to a factor of a few.

## First estimate by scaling

There are two independent ways to disturb the composition. In the first, species 1 is exchanged against the other two. Species 1 does most of the moving, so the rate should scale as \(D_1\), and the estimate is \(\lambda_{\rm fast}\sim D_1=10\,u\).

In the second, species 2 and 3 are exchanged. Species 1 can carry any flux asked of it with a concentration gradient of order \(1/D_1\), so it does not limit the process. The rate must then be set by \(D_2\) and \(D_3\), and should lie between them. Scaling gives no weights, so I take the geometric mean:

\[
\lambda_{\rm slow}\sim\sqrt{D_2D_3}=\sqrt{3\times0.5}\,u\approx1.22\,u .
\]

This predicts one finite eigenvalue and one proportional to \(D_1\). It leaves open the composition dependence of both.

## Exact solution

### The matrix

In an ideal solution the chemical potential is \(\mu_i=\mu_i^0+k_BT\ln x_i\). The flux relative to the lattice is mobility times concentration times force:

\[
J_i=-\frac{c\,x_iD_i}{k_BT}\nabla\mu_i=-c\,D_i\nabla x_i ,
\]

because \(\nabla\mu_i=k_BT\,\nabla x_i/x_i\). These three fluxes need not add to zero. The remainder is a net flux of atoms balanced by vacancies, and it makes the lattice drift. Interdiffusion is measured in the frame with no net atomic flux, so the drift is subtracted:

\[
\tilde J_i=J_i-x_i\sum_jJ_j=-c\Big[D_i\nabla x_i-x_i\sum_jD_j\nabla x_j\Big].
\]

Since \(\nabla x_3=-\nabla x_1-\nabla x_2\), the sum equals \((D_1-D_3)\nabla x_1+(D_2-D_3)\nabla x_2\). Hence \(\tilde J_i=-c\sum_{j=1}^{2}\tilde D_{ij}\nabla x_j\) with

\[
\tilde D_{ij}=D_i\delta_{ij}-x_i(D_j-D_3),\qquad i,j=1,2 .
\]

Conservation, \(c\,\partial x_i/\partial t=-\nabla\cdot\tilde J_i\), shows that a small wave of wavenumber \(k\) along an eigenvector decays as \(e^{-\lambda k^2t}\).

### The characteristic polynomial

The trace is

\[
T=D_1-x_1(D_1-D_3)+D_2-x_2(D_2-D_3)
=(1-x_1)D_1+(1-x_2)D_2+(1-x_3)D_3 ,
\]

where \(x_1+x_2=1-x_3\) was used. In the determinant, the terms with \(x_1x_2(D_1-D_3)(D_2-D_3)\) from the two diagonals cancel, leaving

\[
P=D_1D_2-x_2D_1(D_2-D_3)-x_1D_2(D_1-D_3)
=x_3D_1D_2+x_2D_1D_3+x_1D_2D_3 .
\]

The eigenvalues are the roots of \(p(\lambda)=\lambda^2-T\lambda+P\). Expansion confirms that this is the same as

\[
p(\lambda)=x_1(D_2-\lambda)(D_3-\lambda)+x_2(D_1-\lambda)(D_3-\lambda)+x_3(D_1-\lambda)(D_2-\lambda).
\]

For instance, the coefficient of \(-\lambda D_1\) is \(x_2+x_3=1-x_1\), as in \(T\).

This form locates the roots. Suppose \(D_2\ne D_3\) and \(D_1\) is the largest diffusivity. At the smallest diffusivity one product survives, with two positive factors, so \(p>0\). At the middle one the surviving product has factors of opposite sign, so \(p<0\). At \(D_1\) both factors are negative and \(p>0\). One root therefore lies between \(D_2\) and \(D_3\), however large \(D_1\) is. The other lies between \(\max(D_2,D_3)\) and \(D_1\).

### The finite eigenvalue

Renormalize the fractions of species 2 and 3 without species 1:

\[
y_2=\frac{x_2}{1-x_1},\qquad y_3=\frac{x_3}{1-x_1},\qquad y_2+y_3=1 .
\]

The last two terms of \(p\) share the factor \(D_1-\lambda\), and

\[
x_2(D_3-\lambda)+x_3(D_2-\lambda)=(1-x_1)(\lambda_\infty-\lambda),\qquad
\lambda_\infty=y_2D_3+y_3D_2 .
\]

Setting \(p=0\) thus gives, without approximation,

\[
\lambda-\lambda_\infty=\frac{x_1}{1-x_1}\,\frac{(D_2-\lambda)(D_3-\lambda)}{D_1-\lambda}.
\]

For the slow root the numerator is bounded while the denominator grows, so the right side vanishes as \(1/D_1\). The limit is

\[
\boxed{\lambda_{\rm slow}\to\lambda_\infty=\frac{x_2D_3+x_3D_2}{x_2+x_3}}
\]

For the correction, put \(\lambda=\lambda_\infty\) on the right. There

\[
D_2-\lambda_\infty=y_2(D_2-D_3),\qquad D_3-\lambda_\infty=-y_3(D_2-D_3),
\]

and therefore

\[
\lambda_{\rm slow}=\lambda_\infty-\frac{x_1}{1-x_1}\,\frac{y_2y_3(D_2-D_3)^2}{D_1}+O(D_1^{-2}).
\]

The minus sign holds beyond this order. The slow root lies between \(D_2\) and \(D_3\), so the numerator of the exact relation is negative, and the limit is approached from below.

### The growing eigenvalue

The two roots add to \(T\), so

\[
\lambda_{\rm fast}=(1-x_1)D_1+(1-x_2)D_2+(1-x_3)D_3-y_2D_3-y_3D_2+O(D_1^{-1}).
\]

The coefficient of \(D_2\) is \(1-x_2-y_3=y_2-x_2\). Because \(x_2=(1-x_1)y_2\), this equals \(x_1y_2\). In the same way the coefficient of \(D_3\) is \(x_1y_3\). Thus

\[
\boxed{\lambda_{\rm fast}=(1-x_1)D_1+x_1(y_2D_2+y_3D_3)+O(D_1^{-1})}
\]

If \(D_2=D_3\), the polynomial factorizes as \((D_2-\lambda)[x_1(D_2-\lambda)+(1-x_1)(D_1-\lambda)]\). The eigenvalues are then \(D_2\) and \((1-x_1)D_1+x_1D_2\) for every \(D_1\), and both expansions terminate.

### What the two modes are

Let \(v_i\) be the amplitudes of an eigenmode, with \(\sum_iv_i=0\), and let \(s=\sum_jD_jv_j\). The flux expression gives

\[
(D_i-\lambda)v_i=x_is,\qquad i=1,2,3 .
\]

For the slow mode choose \(v_2=1\). The equation for species 2 yields \(s\to y_2(D_2-D_3)/x_2=(D_2-D_3)/(1-x_1)\), which is finite. The equation for species 1 then gives \(v_1\to0\), so the mode tends to \((0,1,-1)\): copper and nickel change places while the zinc fraction stays uniform. The product

\[
D_1v_1\to\frac{x_1(D_2-D_3)}{1-x_1}
\]

does not vanish. For the example it is \(0.2\times2.5\,u/0.8=0.625\,u\). Species 1 has a vanishing gradient but a finite flux relative to the lattice.

That flux explains the limit. Uniform \(x_1\) requires \(\tilde J_1=0\), so species 1 moves with the mean atomic drift: \(J_1=x_1(J_1+J_2+J_3)\). Hence the total flux is \((J_2+J_3)/(1-x_1)\), and

\[
\tilde J_2=J_2-y_2(J_2+J_3)=y_3J_2-y_2J_3=-c\,(y_3D_2+y_2D_3)\nabla x_2 ,
\]

where \(\nabla x_3=-\nabla x_2\) was used in the last step. This is Darken's binary coefficient for the pair 2–3, with the fractions counted as if species 1 were absent. Each diffusivity is weighted by the fraction of the *other* species, so the scarcer partner's mobility has the greater weight.

For the fast mode choose \(v_1=1\). With \(\lambda\approx(1-x_1)D_1\), the first equation gives \(s\approx D_1\), and the other two give \(v_2\to-y_2\), \(v_3\to-y_3\). Species 1 displaces the other two in their existing proportions. The two-term formula is Darken's binary coefficient for species 1 against a partner of mean diffusivity \(y_2D_2+y_3D_3\).

## Numbers for the example

The matrix elements, in units of \(u\), are

\[
\tilde D=\begin{pmatrix}10-0.2\times9.5&-0.2\times2.5\\-0.6\times9.5&3-0.6\times2.5\end{pmatrix}
=\begin{pmatrix}8.1&-0.5\\-5.7&1.5\end{pmatrix},
\]

with \(T=9.6\) and \(P=9.3\). The roots of \(\lambda^2-9.6\lambda+9.3=0\) are 1.093 and 8.507.

For the asymptotic formulas, \(y_2=0.75\) and \(y_3=0.25\). The finite limit is

\[
\lambda_\infty=(0.75\times0.5+0.25\times3)\,u=1.125\,u=4.05\ \mathrm{\mu m^2/h}.
\]

The correction is \(-0.25\times0.75\times0.25\times2.5^2/10=-0.029\), which brings the slow value to \(1.096\,u\). The fast formula gives \(0.8\times10+0.2\,(0.75\times3+0.25\times0.5)=8.475\), again in units of \(u\).

Raising \(D_1\) alone, with everything else fixed, shows the approach (all entries in units of \(u\)):

| \(D_1\) | slow, matrix | slow, corrected | fast, matrix | fast, two terms |
|---|---|---|---|---|
| 10 | 1.0932 | 1.0957 | 8.507 | 8.475 |
| 100 | 1.1220 | 1.1221 | 80.478 | 80.475 |
| 1000 | 1.1247 | 1.1247 | 800.475 | 800.475 |

The last two rows are a mathematical scan and do not represent zinc.

The eigenvalues were also tested as decay coefficients. The flux equations, with their composition-dependent drift, were stepped in time for a wave of amplitude 0.001 on 16 periodic cells, starting from each eigenvector at \(D_1=10\,u\). The decay gave \(1.093\,u\) and \(8.518\,u\). The second is 0.13% above the matrix value. This is the error of the explicit time step: each step multiplies the amplitude by \(1-z\), with \(z=0.0026\) here, and \(-\ln(1-z)\approx z(1+z/2)\).

In this ideal model, the diffusion lengths \(2\sqrt{\lambda t}\) after 100 h are about 40 µm for the slow mode and 111 µm for the fast one. The zinc profile can thus spread over a much wider zone than the copper–nickel exchange.

## Comparison of estimate and solution

| | scaling | matrix, \(D_1=10\,u\) | limiting law |
|---|---|---|---|
| slow | \(1.22\,u\) | \(1.09\,u\) | \(\lambda_\infty=1.125\,u\) |
| fast | \(10\,u\) | \(8.51\,u\) | \((1-x_1)D_1=8.0\,u\) |

Scaling found the right powers of \(D_1\). Relative to the matrix values it is about 12% too high for the slow eigenvalue and 18% too high for the fast one.

The good slow value owes much to the composition chosen. As \(y_2\to1\) the limit becomes \(D_3=0.5\,u\), and as \(y_3\to1\) it becomes \(D_2=3\,u\). The geometric mean would then be wrong by a factor \(\sqrt6\approx2.4\) in either direction. In the fast estimate the factor missing at leading order in \(D_1\) is \(1-x_1\). It comes from the frame change: the lattice drifts against the flux of species 1 and, in the limit of large \(D_1\), carries a fraction \(x_1\) of that flux back.

For this composition the infinite-\(D_1\) limit is already useful at a modest diffusivity ratio, helped by the small factor \(x_1/(1-x_1)=0.25\) in the correction. With \(D_1\) little more than three times \(D_2\), \(\lambda_\infty\) exceeds the matrix value by 2.9%, while the leading fast term alone falls 6% short.

## Where the limit fails

**Nearly pure species 1.** The relative size of the slow correction is at most about \(\max(D_2,D_3)/[(1-x_1)D_1]\). This follows because \(\lambda_\infty\) contains the larger diffusivity multiplied by \(y_2\) or \(y_3\), and the other fraction is below one. The expansion is therefore safe when \((1-x_1)D_1\gg D_2,D_3\). If instead \(x_1\to1\) at fixed \(D_1\), only the first term of \(p\) survives, and the eigenvalues become \(D_2\) and \(D_3\): each dilute species diffuses independently. At \(x_1=0.9999\) and \(D_1=10\,u\) the matrix gives \(0.5002\,u\) and \(3.0005\,u\). The two limits do not commute.

**No vacancy sources.** If vacancies cannot be created or destroyed, they are too dilute to absorb an imbalance, and after a brief transient the net atomic flux relative to the lattice must vanish. A vacancy potential gradient builds up and pushes every species in proportion to \(x_iD_i\). With \(\bar D=\sum_kx_kD_k\), the mode equation becomes

\[
(D_i-\lambda)v_i=\frac{x_iD_i}{\bar D}\,s
\quad\Rightarrow\quad
\sum_i\frac{x_iD_i}{D_i-\lambda}=0 .
\]

As \(D_1\to\infty\) at fixed \(\lambda\), the first term tends to \(x_1\). Multiplication by \((D_2-\lambda)(D_3-\lambda)\) gives

\[
x_1\lambda^2-[x_1(D_2+D_3)+x_2D_2+x_3D_3]\lambda+D_2D_3=0 .
\]

This has two finite roots, \(0.605\,u\) and \(12.4\,u\) here, so neither eigenvalue grows without bound. The fast species can advance only as quickly as the others flow back. The linear growth found above depends on working vacancy sources.

**Vacancy wind.** Manning's random-alloy theory adds a coupling through the vacancy flux. With the correlation factor \(f\) and \(g=(1-f)/f\), the lattice-frame flux becomes \(J_i=-c[D_i\nabla x_i+g\,x_iD_i\sum_jD_j\nabla x_j/\bar D]\), and the mode equation is

\[
(D_i-\lambda)v_i=x_is\left(\frac1f-\frac{gD_i}{\bar D}\right).
\]

For \(D_1\to\infty\) at fixed \(\lambda\), the bracket tends to \(1/f\) for both slow species, and \(v_1\to0\). The condition \(v_2+v_3=0\) is then the old one, so \(\lambda_\infty\) is unchanged. For \(\lambda=aD_1\), where \(\bar D\to x_1D_1\), the condition \(\sum_iv_i=0\) reads

\[
\frac{x_1/f-g}{1-a}=\frac{1-x_1}{fa}.
\]

Cross-multiplying and using \(1/f-g=1\) gives \(a=(1-x_1)/f\). For an fcc lattice, \(f=0.7815\) would raise the slope from 0.80 to 1.02, but this is only a formal limit. In the same theory the tracer diffusivities obey \(D_i<\bar D/(1-f)\), however fast species \(i\) exchanges with vacancies. At \(x_1=0.2\), with \(D_2\) and \(D_3\) as in the example, this keeps \(D_1\) below about \(103\,u\). Within this theory the limit \(D_1\to\infty\) can be reached only for \(x_1>1-f\approx0.22\), where the slope \(a\) is below one. That threshold is a mean-field estimate of the fraction at which species 1 forms connected paths through the crystal. On an actual fcc lattice random sites connect from about 0.20, so at the example's composition neither the threshold nor the \(103\,u\) cap should be taken literally.

## The model beside a real alloy

At the example's own values, with \(D_1=10\,u\), the neglected effects change the eigenvalues as follows:

| change | slow (\(u\)) | fast (\(u\)) |
|---|---|---|
| ideal Darken | 1.09 | 8.5 |
| vacancy wind | 1.18 | 9.2 |
| no vacancy sources | 0.60 | 6.4 |
| non-ideal solution | 0.64 | 16 |

The last row uses a regular solution with excess free energy \(\sum_{i<j}w_{ij}x_ix_j\) per atom and rough energies of −0.2 eV for Zn–Cu, −0.4 eV for Zn–Ni and +0.1 eV for Cu–Ni. These are not small beside \(k_BT=0.090\) eV. Ideality is thus a serious simplification for this alloy: with these energies it misses a factor 0.59 in the slow eigenvalue and 1.9 in the fast one. The factors are only as good as the energies: halving the Cu–Ni value alone changes the slow factor to 0.77. With the same energies and \(D_1=10^5\,u\), the slow eigenvalue is \(0.65\,u\) and the fast one is \(1.56\,D_1\). One finite and one growing eigenvalue remain in this case, but the ideal coefficients do not. The modes change as well: at \(D_1=10\,u\) the zinc amplitude in the slow mode is −0.19 times the copper amplitude, against +0.07 in the ideal model.

A real diffusion couple also spans a range of compositions. At fixed zinc fraction, moving \(x_2\) from 0.55 to 0.65 at the expense of nickel lowers \(\lambda_\infty\) from \(1.28\,u\) to \(0.97\,u\), even with constant tracer diffusivities. Those diffusivities vary too. With a rough logarithmic slope of 8 per unit zinc fraction, 0.05 more zinc multiplies them by 1.5. With a rough activation energy of 2 eV, a furnace 10 K too hot multiplies them by 1.23. At the stated diffusivities, the 3% error of the infinite-\(D_1\) limit is small beside all of these, though it can reach 26% if each diffusivity is off by a factor of two, and about 80% for a factor of three. For this alloy the thermodynamics, the tracer data and the question of whether vacancy sources keep up deserve attention first.

## Computed values

```
x(Zn), x(Cu), x(Ni) = 0.2 0.6 0.2
D(Zn), D(Cu), D(Ni) = 10.0 3.0 0.5 1e-15 m2/s
y(Cu) = 0.7500, y(Ni) = 0.2500
matrix row 1: 8.1000 -0.5000 1e-15 m2/s
matrix row 2: -5.7000 1.5000 1e-15 m2/s
trace = 9.6000 1e-15 m2/s
determinant = 9.3000 (1e-15 m2/s)^2
slow limit for D1 -> infinity = 1.1250 1e-15 m2/s
slow limit = 4.050 um2/h
fast growth slope = 0.8000
fast constant term = 0.4750 1e-15 m2/s
D1 = 10 1e-15 m2/s:
  slow: matrix 1.09325, corrected limit 1.09570 1e-15 m2/s
  fast: matrix 8.5068, two terms 8.4750 1e-15 m2/s
D1 = 100 1e-15 m2/s:
  slow: matrix 1.12205, corrected limit 1.12207 1e-15 m2/s
  fast: matrix 80.4780, two terms 80.4750 1e-15 m2/s
D1 = 1000 1e-15 m2/s:
  slow: matrix 1.12471, corrected limit 1.12471 1e-15 m2/s
  fast: matrix 800.4753, two terms 800.4750 1e-15 m2/s
slow limit error at D1 = 10: 2.90 %
fast leading-term error there: -5.96 %
slow length 2 sqrt(lambda t), 100 h = 39.7 um
fast length 2 sqrt(lambda t), 100 h = 110.7 um
slow eigenvalue from wave decay = 1.093 1e-15 m2/s
fast eigenvalue from wave decay = 8.518 1e-15 m2/s
slow mode, D1*v1 for v2 = 1, D1 = 1e6: 0.6250 1e-15 m2/s
x1 = 0.9999, D1 = 10: 0.5002, 3.0005 1e-15 m2/s
fcc correlation factor f = 0.7815
with vacancy wind: 1.1829, 9.1512 1e-15 m2/s
wind, D1 = 1e6: slow 1.1250 1e-15 m2/s
wind, D1 = 1e6: fast/D1 = 1.0237
no vacancy sources: 0.6037, 6.3706 1e-15 m2/s
same, D1 = 1e6: 0.6051, 12.3948 1e-15 m2/s
T = 1050 K, kT = 0.0905 eV
rough energies ZnCu, ZnNi, CuNi: -0.2, -0.4, 0.1 eV
non-ideal: 0.6423, 16.2255 1e-15 m2/s
non-ideal / ideal: 0.59, 1.91
non-ideal, D1 = 1e5: slow 0.6463 1e-15 m2/s
non-ideal, D1 = 1e5: fast/D1 = 1.5604
slow limit at x(Cu) -/+ 0.05: 1.2812, 0.9688 1e-15 m2/s
rough d ln D/d x(Zn) = 8.0
factor in D for x(Zn) + 0.05: 1.49
rough activation energy = 2.0 eV
factor in D for +10 K: 1.23
```
